# Minimum-tracking and self-consistent-field linear-response definitions of the Hubbard U

## Two sites

Take two orbitals joined by a hopping $t$, holding two electrons of opposite spin in mean field. The occupations obey $n_1+n_2=2$, and the interaction shifts the levels by $\delta v_i=\sum_j f_{ij}\,\delta n_j$, with $f$ a symmetric matrix of energies. Shift level 1 by a small external energy $\alpha$ and let $N=n_1$.

A shift common to both levels leaves the eigenvectors unchanged, so $N$ responds to the change of the level difference alone. If the interaction potential is frozen, $\delta N=\chi_0\alpha$, which defines $\chi_0$. If it relaxes, $\delta N=\chi_0(\alpha+\delta v_1-\delta v_2)$. Since $\delta n_2=-\delta N$,
$$\delta v_1=(f_{11}-f_{12})\,\delta N,\qquad \delta v_2=(f_{12}-f_{22})\,\delta N .$$
Write $\delta N=\chi\alpha$ and divide the relaxed equation by $\chi_0\,\delta N$. This gives $1/\chi_0=1/\chi+f_{11}-2f_{12}+f_{22}$. Two candidates for the interaction strength of site 1 follow:
$$U_{\rm MT}=\frac{dv_1}{dN}=f_{11}-f_{12},\qquad U_{\rm SCF}=\frac1{\chi_0}-\frac1\chi=f_{11}-2f_{12}+f_{22}.$$
With $f_{11}=4$, $f_{12}=1$, $f_{22}=3$ eV the formulas give 3 eV and 5 eV, and self-consistent finite differences for $t=1$ eV and levels $\mp0.5$ eV return 3.0000 eV and 5.0000 eV. The difference, $f_{22}-f_{12}=-dv_2/dN$, is minus the change of potential, per electron moved, at the site the charge came from. $U_{\rm MT}$ reads the potential on site 1, and $U_{\rm SCF}$ reads it relative to site 2.

## Assumptions and definitions

The one-particle space has a finite orthonormal real basis, and $D$ is the spin-summed density matrix. The energy is $E[D]=\mathrm{Tr}[hD]+E_{\rm Hxc}[D]$, where $h$ holds the kinetic energy and the potential of fixed nuclei. The Hartree-exchange-correlation (Hxc) operator $V_{\rm Hxc}$ and the kernel $f$ are defined by $\delta E_{\rm Hxc}=\mathrm{Tr}[V_{\rm Hxc}\,\delta D]$ and $\delta V_{\rm Hxc}=f\,\delta D$. Write $\langle x|f|y\rangle=\mathrm{Tr}[x\,(fy)]$, which is symmetric because $f$ is a second derivative. In the local-density approximation (LDA), with $x(\mathbf r)$ the number density of the matrix $x$,
$$\langle x|f|y\rangle=\iint\frac{e^2\,x(\mathbf r)\,y(\mathbf r')}{4\pi\varepsilon_0|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'+\int f_{xc}\,x\,y\,d^3r ,$$
where $f_{xc}$ is the second density derivative of the exchange-correlation energy per volume.

- (A1) The state is closed-shell, $D=2\gamma$ with $\gamma^2=\gamma$, at fixed electron number.
- (A2) The Hamiltonian $H_0=h+V_{\rm Hxc}[D_0]$ of the ground state $D_0$ has a gap: $\Delta_{ai}=\varepsilon_a-\varepsilon_i>0$ for occupied $i$ and empty $a$.
- (A3) $E_{\rm Hxc}$ is smooth at $D_0$, and the second-order energy of Lemma 3 is positive definite, so the minimum moves smoothly with the perturbation.
- (A4) $P$ is a fixed orthogonal projector of rank $d$, $Q=1-P$, and some $P_{ai}=\langle a|P|i\rangle$ is nonzero.

The perturbation $\alpha P$ acts on both spins, with $\alpha$ an energy. Let $D(\alpha)$ minimise $E+\alpha N$, where
$$N=\mathrm{Tr}[PD],\qquad v=\frac1d\,\mathrm{Tr}[PV_{\rm Hxc}].$$
All derivatives are taken at $\alpha=0$. The relaxed response is $\chi=dN/d\alpha$ along $D(\alpha)$. The frozen response $\chi_0$ is $dN/d\alpha$ for the ground state of $H_0+\alpha P$, which is the unmixed output of the first self-consistency iteration started from the converged potential. The two definitions are
$$U_{\rm SCF}=\frac1{\chi_0}-\frac1\chi,\qquad U_{\rm MT}=\frac{dv}{dN}=\frac{dv/d\alpha}{dN/d\alpha}.$$
The second uses converged minima and nothing else, which is the sense of minimum tracking. Both have the dimension of energy, and physical constants enter through $h$ and $f$. Because $N$ counts both spins and each spin density changes by half of the total, $f$ is the average $\tfrac12(f^{\uparrow\uparrow}+f^{\uparrow\downarrow})$ of the spin-resolved kernels.

## Lemmas

**Lemma 1 (curvature).** Let $E(N)$ be the energy of $D(\alpha)$ as a function of its $N$. Then $d^2E/dN^2=-1/\chi$. For the frozen functional $E_0[D]=\mathrm{Tr}[H_0D]$, $d^2E_0/dN^2=-1/\chi_0$.

*Proof.* Let $W(\alpha)=E+\alpha N$ at the minimum. $W$ is stationary under allowed changes of $D$, so the change of $D(\alpha)$ does not contribute to its first derivative, and $dW/d\alpha=N$. Differentiating the definition gives $dW/d\alpha=dE/d\alpha+N+\alpha\,dN/d\alpha$. Equating the two, $dE/d\alpha=-\alpha\,dN/d\alpha$, so $dE/dN=-\alpha$ and $d^2E/dN^2=-d\alpha/dN=-1/\chi$. The minimiser of $E_0+\alpha N=\mathrm{Tr}[(H_0+\alpha P)D]$ is the ground state of $H_0+\alpha P$, and the same steps give $-1/\chi_0$. $\square$

Minimising $E+\alpha N$ is constrained density-functional theory with multiplier $\alpha$. Hence $U_{\rm SCF}$ is the constrained curvature with the independent-particle curvature removed.

**Lemma 2 (frozen response).** If $H_0\to H_0+\delta H$ with $\delta H$ symmetric, then to first order $\delta D=X_0\,\delta H$, where
$$X_0\,\delta H=2\sum_{ai}\kappa_{ai}\big(|a\rangle\langle i|+|i\rangle\langle a|\big),\qquad \kappa_{ai}=-\frac{\delta H_{ai}}{\Delta_{ai}} .$$
For symmetric $A$ and $B$, $\mathrm{Tr}[A\,X_0B]=\mathrm{Tr}[B\,X_0A]$ and $\mathrm{Tr}[X_0B]=0$. Also $\chi_0=-4\sum_{ai}P_{ai}^2/\Delta_{ai}<0$.

*Proof.* The first-order part of $\gamma^2=\gamma$ is $\gamma_0\gamma_1+\gamma_1\gamma_0=\gamma_1$. Its occupied-occupied block reads $2\gamma_1=\gamma_1$ and its empty-empty block reads $0=\gamma_1$, so both blocks vanish. The first-order part of $[H,\gamma]=0$ is $[H_0,\gamma_1]+[\delta H,\gamma_0]=0$. Since $\gamma_0|i\rangle=|i\rangle$ and $\langle a|\gamma_0=0$, its $ai$ element is $\Delta_{ai}(\gamma_1)_{ai}+\delta H_{ai}=0$. This fixes $\kappa_{ai}=(\gamma_1)_{ai}$, and the factor 2 counts spin. Then
$$\mathrm{Tr}[A\,X_0B]=2\sum_{ai}\kappa_{ai}(A_{ia}+A_{ai})=-4\sum_{ai}\frac{A_{ai}B_{ai}}{\Delta_{ai}},$$
which is symmetric in $A$ and $B$. It vanishes for $A=1$ because $\langle a|i\rangle=0$, and for $A=B=P$ it is $\chi_0$, negative by (A2) and (A4). $\square$

**Lemma 3 (second-order energy).** For $x=2\sum\kappa_{ai}(|a\rangle\langle i|+|i\rangle\langle a|)$ let $T[x]=4\sum\Delta_{ai}\kappa_{ai}^2$. Among such $x$ with $\mathrm{Tr}[Px]=1$, the minimum of $T[x]$ is $-1/\chi_0$, reached at $w=X_0P/\chi_0$. The minimum of $T[x]+\langle x|f|x\rangle$ is $-1/\chi$, reached at $n=dD/dN$, so that $\chi<0$.

*Proof.* The second-order part of $\gamma^2=\gamma$ is $\gamma_0\gamma_2+\gamma_2\gamma_0+\gamma_1^2=\gamma_2$. It gives $\gamma_2=-\gamma_1^2$ in the occupied block and $\gamma_2=+\gamma_1^2$ in the empty block. Expanding the functional, $E-E[D_0]=\mathrm{Tr}[H_0\,\delta D]+\tfrac12\langle\delta D|f|\delta D\rangle+\dots$. $H_0$ is diagonal, so $\mathrm{Tr}[H_0\gamma_1]=0$, the mixed block of $\gamma_2$ drops out, and
$$\mathrm{Tr}[H_0\gamma_2]=\sum_a\varepsilon_a\sum_i\kappa_{ai}^2-\sum_i\varepsilon_i\sum_a\kappa_{ai}^2=\sum_{ai}\Delta_{ai}\kappa_{ai}^2 .$$
With $x=2\gamma_1$, the second-order energy is $2\sum\Delta\kappa^2+\tfrac12\langle x|f|x\rangle=\tfrac12\big(T[x]+\langle x|f|x\rangle\big)$. With the perturbation present, the first-order change $x$ of $D(\alpha)$ minimises $\tfrac12(T[x]+\langle x|f|x\rangle)+\alpha\,\mathrm{Tr}[Px]$. By (A4) some $x$ has $\mathrm{Tr}[Px]\ne0$, and a small multiple of it with the right sign makes this expression negative. The minimum is therefore negative, which requires $\alpha\,\mathrm{Tr}[Px]<0$ there, so $\chi\ne0$ and $N$ can serve as the variable, as Lemma 1 assumes. The constraint is $\delta N=\mathrm{Tr}[Px]$ up to second-order terms, which change a quadratic energy at third order. The constrained minimum is therefore $\tfrac12\,\delta N^2\min(T+\langle f\rangle)$ over $\mathrm{Tr}[Px]=1$. It is attained by the first-order change of the true minimiser divided by $\delta N$, which is $n$, and Lemma 1 sets it equal to $\tfrac12(-1/\chi)\,\delta N^2$. Dropping $f$ gives the frozen statement. Directly, $w$ has $\kappa_{ai}=-P_{ai}/(\Delta_{ai}\chi_0)$, so $T[w]=4\sum P_{ai}^2/(\Delta_{ai}\chi_0^2)=-1/\chi_0$. $\square$

## The theorem

**Theorem.** Assume (A1) to (A4). Let $u=dV_{\rm Hxc}/dN=fn$ and $u_\perp=u-U_{\rm MT}P$.

(a) With $v_{\rm KS}=\mathrm{Tr}[P(h+\alpha P+V_{\rm Hxc})]/d$ and $\chi_0^{\rm MT}=dN/dv_{\rm KS}$ along the minima, $U_{\rm MT}=1/\chi_0^{\rm MT}-1/\chi$.

(b) $U_{\rm MT}=\mathrm{Tr}[(P/d)\,u]$ and $U_{\rm SCF}=\mathrm{Tr}[w\,u]=\langle w|f|n\rangle$.

(c) $U_{\rm SCF}-U_{\rm MT}=1/\chi_0-1/\chi_0^{\rm MT}=\mathrm{Tr}[w\,u_\perp]$. The two agree if and only if $u_\perp$, applied to the frozen system, leaves $N$ unchanged to first order.

(d) If the zero of potential is changed so that $u\to u+c\,1$, then $U_{\rm SCF}$ is unchanged and $U_{\rm MT}\to U_{\rm MT}+c$.

(e) $\langle n|f|n\rangle\le U_{\rm SCF}\le\langle w|f|w\rangle$, with equality on either side if and only if $n=w$.

*Proof of (a).* $h$ and $P$ are fixed and $\mathrm{Tr}[PP]/d=1$, so $dv_{\rm KS}=d\alpha+dv$. Dividing by $dN$ gives $1/\chi_0^{\rm MT}=1/\chi+U_{\rm MT}$.

*Proof of (b).* The first equation is the $N$-derivative of the definition of $v$. For the second, stationarity of $E+\alpha N$ makes $D(\alpha)$ commute with $h+\alpha P+V_{\rm Hxc}[D(\alpha)]$. By the gap (A2) and continuity, $D(\alpha)$ remains the ground state of this Hamiltonian for small $\alpha$, so Lemma 2 applies with the full change of the Hamiltonian:
$$\frac{dD}{d\alpha}=X_0\Big(P+\frac{dV_{\rm Hxc}}{d\alpha}\Big)=X_0\,(P+\chi u).$$
Multiply by $P$, take the trace, and move $X_0$ onto $P$ by the symmetry of Lemma 2:
$$\chi=\chi_0+\chi\,\mathrm{Tr}[P\,X_0u]=\chi_0+\chi\,\mathrm{Tr}[u\,X_0P]=\chi_0+\chi\chi_0\,\mathrm{Tr}[wu].$$
Division by $\chi\chi_0$ gives $1/\chi_0=1/\chi+\mathrm{Tr}[wu]$.

*Proof of (c).* By construction $\mathrm{Tr}[Pw]=\chi_0/\chi_0=1$, so $\mathrm{Tr}[wu_\perp]=\mathrm{Tr}[wu]-U_{\rm MT}$. The middle expression is the definition of $U_{\rm SCF}$ minus (a). Finally $\mathrm{Tr}[wu_\perp]=\mathrm{Tr}[P\,X_0u_\perp]/\chi_0$, which is the frozen response of $N$ to $u_\perp$ divided by $\chi_0$.

*Proof of (d).* A multiple of the identity changes no eigenvector, so $\chi$, $\chi_0$ and $w$ are unchanged. Consistently, $\mathrm{Tr}[w\,c\,1]=0$ by Lemma 2. For the other weight, $\mathrm{Tr}[(P/d)\,c\,1]=c$.

*Proof of (e).* By Lemma 3, $U_{\rm SCF}=T[n]+\langle n|f|n\rangle-T[w]$. Since $w$ minimises $T$ on the constraint set, $T[n]\ge T[w]$, which is the lower bound. Since $n$ minimises $T+\langle f\rangle$, $T[n]+\langle n|f|n\rangle\le T[w]+\langle w|f|w\rangle$, which is the upper bound. Both forms are positive definite, by (A2) and (A3), so their minimisers are unique and equality forces $n=w$. $\square$

## Remarks

**Remark 1 (meaning).** Both values probe the same operator $u$, the change of the Hxc potential caused by the relaxed and therefore screened redistribution $n$, which has $\mathrm{Tr}\,n=0$. They differ in the probe. $P/d$ is one unit of charge spread evenly over the subspace orbitals. $w$ puts one unit into the subspace and takes it from the complement, since $\mathrm{Tr}[Qw]=\mathrm{Tr}\,w-\mathrm{Tr}[Pw]=-1$.

**Remark 2 (three sources of difference).** Insert $1=P+Q$ on both sides of $u$:
$$u_\perp=(PuP-U_{\rm MT}P)+(PuQ+QuP)+QuQ .$$
The first block is traceless and measures how unequally the subspace orbitals are shifted; it vanishes for $d=1$. The second changes the coupling between subspace and surroundings. The third is the shift of the surroundings. Under $u\to u+c\,1$ the first block gains $cP-cP=0$, the second gains $c(PQ+QP)=0$, and the third contribution gains $c\,\mathrm{Tr}[Qw]=-c$. The dependence on the zero of potential thus resides in the $QQ$ term. In the dimer $u$ is diagonal, $w_{22}=-1$, and the $QQ$ term $-dv_2/dN$ is the whole difference.

**Remark 3 (zero of potential).** $U_{\rm MT}$ and $\chi_0^{\rm MT}$ are defined once a reference is stated. For a molecule the natural one is a potential vanishing at infinity. A convention that fixes the average potential of a cell is a different reference and gives a different $U_{\rm MT}$ whenever the average of $u$ is nonzero. The bounds (e) are unchanged by a shift, since $n$ and $w$ are traceless, so by (d) they cannot hold for $U_{\rm MT}$ in every reference.

**Remark 4 (limits and failure).** For $f=0$, $u=0$ and both values vanish. With one occupied-empty pair, as in the dimer, the constraint fixes $x$, so $n=w$ and the bounds meet at $f_{11}-2f_{12}+f_{22}$. If all $P_{ai}$ vanish, as for a completely full or empty subspace, $\chi_0=\chi=0$ and neither quantity is defined. If $dv/d\alpha=-1$, $\chi_0^{\rm MT}$ diverges while $U_{\rm MT}=-1/\chi$ stays finite. Without a gap Lemma 2 fails, and occupation changes at the Fermi level must be added to $X_0$; that case is not treated here. At an instability, where (A3) fails, $D(\alpha)$ need not be differentiable and the bounds lose their basis. The proofs use $V_{\rm Hxc}$ as an operator, so they cover nonlocal exchange.

## Several subspaces

**Corollary 1.** For projectors $P_I$ of rank $d_I$ and the perturbation $\sum_J\alpha_JP_J$, let $\chi_{IJ}=\partial N_I/\partial\alpha_J$, let $\chi_0$ be its frozen counterpart, and let $G_{IJ}=\partial v_I/\partial\alpha_J$. Suppose $\chi$ and $\chi_0$ are invertible. With $U_{\rm MT}=G\chi^{-1}$ and $U_{\rm SCF}=\chi_0^{-1}-\chi^{-1}$,
$$U_{\rm SCF}-U_{\rm MT}=\chi_0^{-1}L\,\chi^{-1},\qquad L_{IJ}=\mathrm{Tr}[P_I\,X_0V^\perp_J],$$
where $V^\perp_J=\partial V_{\rm Hxc}/\partial\alpha_J-\sum_KP_KG_{KJ}$. If the projectors are mutually orthogonal and $\delta V_{\rm Hxc}=\sum_{IK}P_IF_{IK}\,\delta N_K$, both matrices equal $F$.

*Proof.* Self-consistency gives $\partial D/\partial\alpha_J=X_0(P_J+\sum_KP_KG_{KJ}+V^\perp_J)$. The trace with $P_I$ gives $\chi=\chi_0+\chi_0G+L$. Multiplying by $\chi_0^{-1}$ on the left and $\chi^{-1}$ on the right gives $\chi_0^{-1}=\chi^{-1}+G\chi^{-1}+\chi_0^{-1}L\chi^{-1}$. In the special case, $\mathrm{Tr}[P_IP_K]/d_I=\delta_{IK}$ gives $G=F\chi$, hence $V^\perp_J=0$, $L=0$ and $G\chi^{-1}=F$. $\square$

$\chi$ and $\chi_0$ are matrices of second derivatives of $W$ and its frozen analogue, so $U_{\rm SCF}$ is symmetric; nothing in the proof makes $U_{\rm MT}$ so. A change of zero adds $c_J\,1$ to $\partial V_{\rm Hxc}/\partial\alpha_J$, hence $c_J$ to every $G_{IJ}$, and it shifts each column of $U_{\rm MT}$ by one constant.

**Corollary 2 (complete partition, site model).** Let $M$ orthonormal site orbitals span the space, with $\delta v_i=\sum_jf_{ij}\delta n_j$ and each site a subspace. Let $\mathbf 1$ be the vector of ones, and assume that it spans the null spaces of $\chi$ and $\chi_0$. With $\Pi=1-\mathbf 1\mathbf 1^{T}/M$ and pseudo-inverses marked $+$,
$$\chi_0^+-\chi^+=\Pi f\,\Pi,\qquad G\chi^+=f\,\Pi .$$

*Proof.* A uniform shift moves no charge, so $\mathbf 1$ lies in both null spaces and ordinary inverses do not exist. For symmetric matrices with this null space, $\chi_0^+\chi_0=\chi\chi^+=\Pi$, $\chi_0^+\Pi=\chi_0^+$ and $\Pi\chi^+=\chi^+$. Self-consistency reads $\chi=\chi_0+\chi_0f\chi$. Multiplying by $\chi_0^+$ on the left and $\chi^+$ on the right gives $\chi_0^+=\chi^++\Pi f\Pi$. Also $G=f\chi$, so $G\chi^+=f\Pi$. $\square$

The left factor $\Pi$ subtracts the site-averaged potential, so in this case the two matrices differ by the zero of potential alone. The choice of inversion matters: for $M=2$, $\Pi=\tfrac12\begin{pmatrix}1&-1\\-1&1\end{pmatrix}$ gives $(\Pi f\Pi)_{11}=\tfrac14(f_{11}-2f_{12}+f_{22})$, a quarter of the scalar value found at the start.

These statements were tested on an open six-site chain with six electrons, $t=1$ eV and levels $-1,\,0.5,\,-0.5,\,1,\,-1,\,0.5$ eV, using finite differences of self-consistent solutions. The subspaces are sites (1,2) and site 4. A kernel acting through subspace occupations with $F_{11}=4$, $F_{12}=1$, $F_{22}=3$ eV returns $F$ from both definitions. For $f_{ii}=4$ eV and $f_{ij}=1.5/|i-j|$ eV,
$$U_{\rm MT}=\begin{pmatrix}1.8205&-0.2294\\-0.7331&2.5782\end{pmatrix}\text{eV},\quad U_{\rm SCF}=\begin{pmatrix}3.5254&0.8134\\0.8134&3.4927\end{pmatrix}\text{eV}.$$
Their difference matches $\chi_0^{-1}L\chi^{-1}$ built from the sum over states, whose elements are 1.7050, 1.0428, 1.5466 and 0.9145 eV. Referring the potential to its site mean leaves $U_{\rm SCF}$ unchanged and moves the first column of $U_{\rm MT}$ to 1.9098 and $-0.6438$ eV, a shift of 0.0893 eV in both rows. With all six sites as subspaces, the mean of row 1 of $f$ is $(4+3.425)/6=1.2375$ eV and the mean of all elements is $50.1/36=1.3917$ eV. Then $(f\Pi)_{11}=4-1.2375=2.7625$ eV and $(\Pi f\Pi)_{11}=4-2(1.2375)+1.3917=2.9167$ eV, as computed.

## Worked example: Ti 3d in TiH₄

The molecule is tetrahedral with a chosen Ti–H distance of 170 pm. The level of theory is spin-restricted, non-relativistic LDA (Slater exchange, VWN5 correlation) in the def2-SVP basis of 51 functions. $P$ projects on the span of the five Ti 3d functions of the MINAO minimal atomic basis after their projection onto the orbital basis, so $d=5$. The potential vanishes at infinity. The gap is 2.856 eV and $N_0=3.2188$. The full set of values is in the numerical output below.

Converged states at $\alpha=-2a,-a,a,2a$ with $a=0.0544$ eV, small against the gap, have $N=3.241434$, $3.230117$, $3.207370$, $3.195942$. The four-point central difference, whose error is of order $a^4$, gives
$$\chi=\frac{0.045492-8(0.022747)}{12a}=\frac{-0.136484}{0.653\ \text{eV}}=-0.209\ \text{eV}^{-1},$$
or $-0.20898$ eV$^{-1}$ with unrounded occupations and step. The same states give $dv/d\alpha=-0.8398$: the Hxc response cancels 84% of the applied shift, averaged over the subspace. Then
$$U_{\rm MT}=\frac{-0.8398}{-0.20898\ \text{eV}^{-1}}=4.0186\ \text{eV}=6.44\times10^{-19}\ \text{J},$$
made of 4.2335 eV from the Hartree term and $-0.2149$ eV from exchange and correlation. In the form (a), $\chi_0^{\rm MT}=-0.20898/(1-0.8398)=-1.304$ eV$^{-1}$ and $U_{\rm MT}=-0.7666+4.7852=4.0186$ eV. Single diagonalisations at frozen potential give $\chi_0=-0.67963$ eV$^{-1}$, about half of $\chi_0^{\rm MT}$, and
$$U_{\rm SCF}=-1.4714+4.7852=3.3138\ \text{eV}=5.31\times10^{-19}\ \text{J}.$$
The independent route, with $w$ from the sum over states and $n$ from solving the linear equation in the proof of (b), gives $\mathrm{Tr}[wu]=3.3138$ eV. Interpolating the total energy against $N$ gives curvatures of 4.7852 eV (relaxed) and 1.4714 eV (frozen), as Lemma 1 requires.

The difference $U_{\rm SCF}-U_{\rm MT}=-0.7048$ eV, which is 18% of $U_{\rm MT}$, splits into $-0.0067$ eV (traceless $PP$), $+0.0202$ eV ($PQ+QP$) and $-0.7182$ eV ($QQ$). These add to $-0.7047$ eV after rounding. Each term was tested against the frozen response of $N$ to that block. The sign is opposite to that of the dimer, so neither definition is the larger in general. The operator $-QwQ$ has unit trace and is here nearly positive (its positive eigenvalues sum to 1.013, its negative ones to $-0.013$), so the $QQ$ term can be read approximately as an average: the potential of the complement, weighted by $-QwQ$, rises by 0.718 eV per electron added to the subspace, whereas in the dimer it falls by 2 eV. The complement is not the set of hydrogen atoms alone. It also holds the Ti-centred functions outside the 3d subspace, and the Hartree part of $u$ at the H nuclei is negative, about $-0.56$ eV. By Remark 2, the shift $c=-0.7182$ eV of the zero removes the $QQ$ term. It gives $U_{\rm MT}=4.0186-0.7182=3.300$ eV and leaves $-0.0067+0.0202=0.0135$ eV, which no choice of zero alters in those two blocks.

The bounds read $1.8316<3.3138<5.9944$ eV. They are wide, so $n$ differs substantially from $w$. By Lemma 3, $T[n]=4.7852-1.8316=2.9536$ eV against $T[w]=1.4714$ eV. Relaxing from $w$ to $n$ costs 1.482 eV in the independent-particle form and lowers the kernel term by $5.9944-1.8316=4.163$ eV.

Four decimals are kept to show the identities. The results, about 4.0 eV and 3.3 eV, belong to this projector, basis, functional and geometry, and they are not converged in the basis. With def2-TZVP (69 functions), $U_{\rm MT}=3.50$ eV and $U_{\rm SCF}=2.86$ eV, both about 0.5 eV lower. The difference becomes $-0.64$ eV, of which $-0.60$ eV is the $QQ$ term, the small $PQ+QP$ term changes sign to $-0.036$ eV, $dv/d\alpha$ becomes $-0.81$, and the bounds become 1.49 and 5.72 eV. A finer integration grid leaves the digits shown unchanged. They leave out relativity, nuclear motion, spin polarisation, basis-set incompleteness and correlation beyond LDA, and since $N$ depends on the choice of $P$, neither is a measurable property of the molecule.

## Numbers as computed

```
TiH4 LDA/def2-SVP: R(Ti-H) = 170.0 pm, basis functions = 51, d = 5
total energy = -23116.9239 eV
HOMO-LUMO gap = 2.8562 eV
alpha step (used at +-1, +-2 steps) = 0.0544 eV
N0 = 3.2188 electrons
N(alpha) at -2,-1,+1,+2 steps = 3.241434 3.230117 3.207370 3.195942 electrons
chi = -0.20898 1/eV, inverse = -4.7852 eV
chi0 (frozen) = -0.67963 1/eV, inverse = -1.4714 eV
chi0 (MT) = -1.30445 1/eV, inverse = -0.7666 eV
dv/dalpha = -0.8398 (dimensionless)
U_MT = 4.0186 eV = 6.4385e-19 J
U_MT Hartree part = 4.2335 eV
U_MT xc part = -0.2149 eV
U_SCF = 3.3138 eV = 5.3093e-19 J
Tr[w u] (analytic) = 3.3138 eV
U_SCF - U_MT = -0.7048 eV
traceless PP term = -0.0067 eV
PQ+QP term = 0.0202 eV
QQ term = -0.7182 eV
d2E/dN2 relaxed = 4.7852 eV
d2E/dN2 frozen = 1.4714 eV
lower bound <n|f|n> = 1.8316 eV
upper bound <w|f|w> = 5.9944 eV
dimer: t = 1.0 eV, levels = [-0.5, 0.5] eV, f = [4.0000 1.0000; 1.0000 3.0000] eV, 2 electrons
dimer: U_MT = 3.0000 eV, U_SCF = 5.0000 eV
chain: t = 1.0 eV, levels = [-1.0, 0.5, -0.5, 1.0, -1.0, 0.5] eV, 6 electrons, subspaces = sites (1,2),(4)
chain, subspace-only kernel F = [4.0000 1.0000; 1.0000 3.0000] eV: U_SCF = [4.0000 1.0000; 1.0000 3.0000] eV
chain, f_ii = 4.0 eV, f_ij = 1.5/|i-j| eV
  U_MT = [1.8205 -0.2294; -0.7331 2.5782] eV
  U_SCF = [3.5254 0.8134; 0.8134 3.4927] eV
  chi0^-1 L chi^-1 = [1.7050 1.0428; 1.5466 0.9145] eV
  zero-mean potential: U_MT = [1.9098 -0.2811; -0.6438 2.5264] eV, U_SCF = [3.5254 0.8134; 0.8134 3.4927] eV
  all six sites, element (1,1): U_MT = 2.7625 eV, U_SCF = 2.9167 eV
```
